# The Purcell Factor from the Damped Jaynes-Cummings Model and Its Limit: verification in Python

```python
"""
Result under test: a two-level emitter in a bad cavity decays into the mode at
R = 4 g^2/kappa, and R/Gamma0 = F = 3 Q lambda^3/(4 pi^2 n^3 V).
The decay-rate meaning of F is lost at strong coupling, 4 g > |kappa-gamma|.
Symbols: g coupling (angular frequency), kappa = omega/Q cavity energy decay,
gamma emitter loss to other modes, delta cavity minus emitter frequency,
Gamma0 emission rate in the unbounded medium of index n, V mode volume,
lambda vacuum wavelength, d transition dipole moment.
"""
import numpy as np
from scipy.constants import c, e, epsilon_0, hbar, pi
from scipy.linalg import expm, solve_continuous_lyapunov


def amplitude_matrix(g, kappa, gamma=0.0, delta=0.0):
    return np.array([[-gamma / 2, -1j * g],
                     [-1j * g, -kappa / 2 - 1j * delta]], dtype=complex)


def slow_exponent(g, kappa, gamma=0.0, delta=0.0):
    """Smallest population decay exponent from numerical diagonalization."""
    poles = np.linalg.eigvals(amplitude_matrix(g, kappa, gamma, delta))
    return np.min(-2 * poles.real)


def amplitude_population(times, g, kappa, gamma=0.0, delta=0.0):
    values, vectors = np.linalg.eig(amplitude_matrix(g, kappa, gamma, delta))
    weights = np.linalg.solve(vectors, np.array([1.0, 0.0], dtype=complex))
    amplitude = np.exp(np.outer(times, values)) @ (vectors[0] * weights)
    return np.abs(amplitude) ** 2


def closed_population(times, g, kappa):
    """Closed solution on resonance without side loss."""
    root = np.sqrt(complex(g**2 - kappa**2 / 16))
    bracket = np.cos(root * times) + kappa / (4 * root) * np.sin(root * times)
    return np.exp(-kappa * times / 2) * np.abs(bracket) ** 2


def lindblad_population(times, g, kappa, gamma=0.0, delta=0.0):
    """Full master equation, two emitter levels and three photon states."""
    a = np.kron(np.eye(2), np.diag(np.sqrt([1.0, 2.0]), 1))
    lower = np.kron(np.array([[0.0, 1.0], [0.0, 0.0]]), np.eye(3))
    one = np.eye(6)
    h = delta * a.T @ a + g * (a @ lower.T + a.T @ lower)
    generator = -1j * (np.kron(h, one) - np.kron(one, h.T))
    for rate, jump in ((kappa, a), (gamma, lower)):
        number = jump.T @ jump
        generator = generator + rate * (
            np.kron(jump, jump) - 0.5 * np.kron(number, one)
            - 0.5 * np.kron(one, number.T))
    rho0 = np.zeros((6, 6), dtype=complex)
    rho0[3, 3] = 1.0
    excited = lower.T @ lower
    result = []
    for time in times:
        rho = (expm(generator * time) @ rho0.ravel()).reshape(6, 6)
        result.append(np.trace(excited @ rho).real)
    return np.array(result)


def mean_excited_time(g, kappa):
    """Time integral of the excited population from a Lyapunov equation."""
    start = np.diag([1.0, 0.0]).astype(complex)
    integral = solve_continuous_lyapunov(amplitude_matrix(g, kappa), -start)
    return integral[0, 0].real


def purcell_deviation(g, kappa):
    """Largest difference between true population and exp(-R t)."""
    rate = 4 * g**2 / kappa
    times = np.geomspace(1e-3 / kappa, 50 / rate + 50 / kappa, 20000)
    return np.max(np.abs(amplitude_population(times, g, kappa)
                         - np.exp(-rate * times)))


# Master equation against the amplitude model and the closed solution
sample_times = np.linspace(0.0, 12.0, 13)
assert np.allclose(lindblad_population(sample_times, 0.3, 1.0, 0.2, 0.4),
                   amplitude_population(sample_times, 0.3, 1.0, 0.2, 0.4),
                   atol=1e-9)
for coupling in (0.1, 1.0):
    assert np.allclose(lindblad_population(sample_times, coupling, 1.0),
                       closed_population(sample_times, coupling, 1.0),
                       atol=1e-9)

# Bad-cavity rate with detuning and side loss, kappa = 1
for detuning in (0.0, 0.7):
    exact = slow_exponent(0.005, 1.0, 0.001, detuning) - 0.001
    derived = 4 * 0.005**2 / (1 + 4 * detuning**2)
    assert abs(exact / derived - 1) < 3e-3  # neglected terms of order gamma

# First correction to the exponent and scaling of the population error
correction = slow_exponent(0.02, 1.0) / (4 * 0.02**2) - 1
assert abs(correction / (4 * 0.02**2) - 1) < 5e-3  # next order is 8 g^2
error_ratio = purcell_deviation(0.01, 1.0) / purcell_deviation(0.005, 1.0)
assert abs(error_ratio - 4) < 0.15  # finite-coupling corrections remain

# Integrated excited time in weak and strong coupling
for coupling in (0.05, 0.2, 2.0):
    derived = 1 / (4 * coupling**2) + 1
    assert abs(mean_excited_time(coupling, 1.0) / derived - 1) < 1e-9

# Merging of the poles, with side loss
threshold = (1.0 - 0.3) / 4
for factor, oscillates in ((0.99, False), (1.01, True)):
    poles = np.linalg.eigvals(amplitude_matrix(factor * threshold, 1.0, 0.3))
    assert (abs(poles[0].imag - poles[1].imag) > 1e-3) == oscillates

# At fixed g = 1 the slow exponent is largest at kappa = 4, where it is 2
kappa_scan = np.linspace(1.0, 12.0, 11001)
exponents = np.array([slow_exponent(1.0, k) for k in kappa_scan])
assert abs(kappa_scan[np.argmax(exponents)] - 4) < 2e-3
assert abs(np.max(exponents) - 2) < 1e-5


def count_spectral_peaks(g):
    """Peaks of the light leaking from the cavity, kappa = 1."""
    frequencies = np.linspace(-1.0, 1.0, 2001)
    matrix = amplitude_matrix(g, 1.0)
    start = np.array([1.0, 0.0], dtype=complex)
    spectrum = np.array([abs(np.linalg.solve(
        matrix + 1j * w * np.eye(2), -start)[1])**2 for w in frequencies])
    inner = spectrum[1:-1]
    peaks = (inner > spectrum[:-2]) & (inner > spectrum[2:])
    return np.sum(peaks), np.max(np.abs(frequencies[1:-1][peaks]))


splitting_threshold = 1 / (2 * np.sqrt(2))
assert count_spectral_peaks(0.96 * splitting_threshold)[0] == 1
number_peaks, peak_position = count_spectral_peaks(0.37)
assert number_peaks == 2
assert abs(peak_position - np.sqrt(0.37**2 - 1 / 8)) < 2e-3  # grid spacing

# Model parameters and box mode u = sin(pi x/a) sin(pi z/a)
wavelength = 1000e-9
index = 3.0
dipole = 0.5e-9 * e
omega = 2 * pi * c / wavelength
medium_wavelength = wavelength / index
side = medium_wavelength / np.sqrt(2)
height = 4 * medium_wavelength
midpoints = (np.arange(400) + 0.5) * side / 400
profile = np.outer(np.sin(pi * midpoints / side),
                   np.sin(pi * midpoints / side))
volume = np.sum(profile**2) * (side / 400)**2 * height
assert abs(volume / (0.5 * medium_wavelength**3) - 1) < 1e-9

# Field per photon from the vacuum electric energy hbar omega/4
field = np.sqrt((hbar * omega / 4) / (0.5 * epsilon_0 * index**2 * volume))
g = dipole * field / hbar


def plane_wave_rate(relative_width, box_wavelengths=20, largest=34):
    """Golden-rule sum over periodic-box modes with a Gaussian delta."""
    box = box_wavelengths * medium_wavelength
    m = np.arange(-largest, largest + 1)
    mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
    square = (mx**2 + my**2 + mz**2).ravel().astype(float)
    keep = square > 0
    square = square[keep]
    polarization_sum = 1 - mz.ravel()[keep]**2 / square
    mode_omega = 2 * pi * np.sqrt(square) / box * c / index
    couplings = (dipole**2 * polarization_sum * mode_omega
                 / (2 * hbar * epsilon_0 * index**2 * box**3))
    width = relative_width * omega
    delta_function = (np.exp(-0.5 * ((mode_omega - omega) / width)**2)
                      / (np.sqrt(2 * pi) * width))
    return 2 * pi * np.sum(couplings * delta_function)


# Extrapolation to zero width removes the quadratic smearing error
rate_sum = (4 * plane_wave_rate(0.05) - plane_wave_rate(0.10)) / 3
gamma0 = index * dipole**2 * omega**3 / (3 * pi * epsilon_0 * hbar * c**3)
assert abs(rate_sum / gamma0 - 1) < 1e-5


def purcell_factor(q):
    return 3 * q * wavelength**3 / (4 * pi**2 * index**3 * volume)


# End to end: numerical pole and mode sum, dipole reduced 100 times
quality = 500.0
kappa = omega / quality
numerical_factor = slow_exponent(g / 100, kappa) / (rate_sum / 100**2)
assert abs(numerical_factor / purcell_factor(quality) - 1) < 1e-5

# Critical quality factor
critical_q = omega / (4 * g)
assert abs(purcell_factor(critical_q) / (g / gamma0) - 1) < 1e-9
critical_exponent = slow_exponent(g, omega / critical_q)
critical_purcell_rate = purcell_factor(critical_q) * gamma0
assert abs(critical_exponent / critical_purcell_rate - 2) < 1e-5

# Strong coupling: first zero and first revival of the excited population
strong_q = 10000.0
strong_kappa = omega / strong_q
oscillation = np.sqrt(g**2 - strong_kappa**2 / 16)
zero_time = (pi - np.arctan(4 * oscillation / strong_kappa)) / oscillation
revival_time = pi / oscillation
revival = np.exp(-strong_kappa * revival_time / 2)
scaled_times = np.array([zero_time, revival_time]) * strong_kappa
check = lindblad_population(scaled_times, g / strong_kappa, 1.0)
assert abs(check[0]) < 1e-9 and abs(check[1] - revival) < 1e-9
fine_times = np.linspace(zero_time, 1.5 * revival_time, 20001)
fine_population = amplitude_population(fine_times, g, strong_kappa)
peak_time = fine_times[np.argmax(fine_population)]
assert abs(peak_time / revival_time - 1) < 1e-3

ns = 1e-9
purcell_rate = 4 * g**2 / kappa
print(f"vacuum wavelength: {wavelength*1e9:.1f} nm")
print(f"refractive index: {index:.2f} (dimensionless)")
print(f"dipole moment: {dipole/e*1e9:.2f} e nm")
print(f"box side: {side*1e9:.2f} nm")
print(f"box height: {height*1e9:.2f} nm")
print(f"mode volume: {volume*1e18:.6f} um^3")
print(f"mode volume / (lambda/n)^3: {volume/medium_wavelength**3:.4f}")
print(f"angular frequency omega: {omega:.5e} s^-1")
print(f"field per photon E1: {field:.4e} V/m")
print(f"coupling g: {g*ns:.3f} ns^-1")
print(f"reference rate Gamma0, formula: {gamma0*ns:.6f} ns^-1")
print(f"reference rate Gamma0, mode sum: {rate_sum*ns:.6f} ns^-1")
print(f"reference lifetime: {1/gamma0/ns:.4f} ns")
print(f"main case Q: {quality:.0f} (dimensionless)")
print(f"main case kappa: {kappa*ns:.2f} ns^-1")
print(f"main case g/kappa: {g/kappa:.5f}")
print(f"main case 4g^2/kappa^2: {4*g**2/kappa**2:.5f}")
print(f"main case R = 4g^2/kappa: {purcell_rate*ns:.3f} ns^-1")
print(f"main case lifetime 1/R: {1e12/purcell_rate:.3f} ps")
print(f"main case F, formula: {purcell_factor(quality):.4f}")
print(f"F from pole and mode sum, d/100: {numerical_factor:.4f}")
print("table: rates in units of Gamma0, deviation dimensionless")
print("Q | 4g/kappa | F | late exponent | 1/mean time | max deviation")
for q in (500.0, 1000.0, 2000.0, 10000.0):
    k = omega / q
    late = slow_exponent(g, k) / gamma0
    inverse_time = 1 / (mean_excited_time(g / k, 1.0) / k * gamma0)
    print(f"{q:.0f} | {4*g/k:.4f} | {purcell_factor(q):.2f} | {late:.2f}"
          f" | {inverse_time:.2f} | {purcell_deviation(g, k):.4f}")
print(f"critical Q: {critical_q:.1f} (dimensionless)")
print(f"F at critical Q: {purcell_factor(critical_q):.2f}")
print(f"late exponent/Gamma0 at critical Q: {critical_exponent/gamma0:.2f}")
print(f"Q where spectrum splits: {omega/(2*np.sqrt(2)*g):.1f}")
print(f"Q=10000 kappa: {strong_kappa*ns:.3f} ns^-1")
print(f"Q=10000 Omega: {oscillation*ns:.3f} ns^-1")
print(f"Q=10000 first zero of population: {zero_time*1e12:.3f} ps")
print(f"Q=10000 first revival time: {revival_time*1e12:.3f} ps")
print(f"Q=10000 population at revival: {revival:.4f}")
print("success")
```

Running it gives:

```
vacuum wavelength: 1000.0 nm
refractive index: 3.00 (dimensionless)
dipole moment: 0.50 e nm
box side: 235.70 nm
box height: 1333.33 nm
mode volume: 0.018519 um^3
mode volume / (lambda/n)^3: 0.5000
angular frequency omega: 1.88365e+15 s^-1
field per photon E1: 2.5943e+05 V/m
coupling g: 197.074 ns^-1
reference rate Gamma0, formula: 0.542657 ns^-1
reference rate Gamma0, mode sum: 0.542657 ns^-1
reference lifetime: 1.8428 ns
main case Q: 500 (dimensionless)
main case kappa: 3767.30 ns^-1
main case g/kappa: 0.05231
main case 4g^2/kappa^2: 0.01095
main case R = 4g^2/kappa: 41.237 ns^-1
main case lifetime 1/R: 24.250 ps
main case F, formula: 75.9909
F from pole and mode sum, d/100: 75.9910
table: rates in units of Gamma0, deviation dimensionless
Q | 4g/kappa | F | late exponent | 1/mean time | max deviation
500 | 0.2092 | 75.99 | 76.84 | 75.17 | 0.0196
1000 | 0.4185 | 151.98 | 159.29 | 145.61 | 0.0654
2000 | 0.8370 | 303.96 | 392.91 | 258.66 | 0.1793
10000 | 4.1849 | 1519.82 | 173.56 | 282.58 | 0.6716
critical Q: 2389.5 (dimensionless)
F at critical Q: 363.16
late exponent/Gamma0 at critical Q: 726.33
Q where spectrum splits: 3379.3
Q=10000 kappa: 188.365 ns^-1
Q=10000 Omega: 191.365 ns^-1
Q=10000 first zero of population: 9.469 ps
Q=10000 first revival time: 16.417 ps
Q=10000 population at revival: 0.2131
success
```
